# In-plane and field-like torque in the rectified voltage of tunnel junctions

**Q.** You send a microwave current through a magnetic tunnel junction and measure a dc voltage. The current averages to zero. Where can a dc voltage come from?

**A.** From a resistance that oscillates at the same frequency as the current. The current exerts a torque on the free layer, the layer's moment precesses, and the resistance follows the angle between the two moments. The product of two oscillations at one frequency has an average that depends on their relative phase. It vanishes only when they are a quarter period apart.

Take the free layer as one rigid unit vector $\mathbf m$, at rest along $x$ in the film plane, with $z$ the film normal. The applied field $B$ and the easy axis (field $B_k$) lie along $x$. The effective demagnetizing field is $B_M$. The fixed layer's moment $\mathbf p=(\cos\beta,\sin\beta,0)$ lies in the plane. There is no dc bias. Current is positive when electrons flow from the fixed to the free layer, and $V=IR$ is counted in the same sense.

**Q.** Before any resonance, I want to know why the current exerts a torque at all, and how large it is.

**A.** Use conservation of angular momentum. Label spin states by their moment direction: $\sigma=\pm1$ along $\mathbf p$ and $\sigma'=\pm1$ along $\mathbf m$. For elastic tunnelling at low bias, each channel conducts in proportion to the two densities of states and the squared spinor overlap $(1+\sigma\sigma'\cos\theta)/2$, where $\theta$ is the angle between the moments:

$$G_{\sigma\sigma'}=\frac{G_0}{4}(1+\sigma P_f)(1+\sigma'P_m)(1+\sigma\sigma'\cos\theta).$$

$P_f$ and $P_m$ are the polarizations of the fixed and free layers. In the sums over $\sigma,\sigma'$ only terms even in both signs survive:

$$\sum G_{\sigma\sigma'}=G_0(1+P_fP_m\cos\theta),$$
$$\sum\sigma G_{\sigma\sigma'}=G_0(P_f+P_m\cos\theta),\qquad \sum\sigma'G_{\sigma\sigma'}=G_0(P_m+P_f\cos\theta).$$

The first is the conductance. The other two give the spin leaving the fixed layer along $\mathbf p$ and the spin carried off inside the free layer along $\mathbf m$. Their difference is absorbed by the two moments. Each torque is normal to its own moment, so in units of $\hbar G_0V/2e$

$$(P_f+P_m\cos\theta)\mathbf p-(P_m+P_f\cos\theta)\mathbf m=a(\mathbf p-\mathbf m\cos\theta)+b(\mathbf m-\mathbf p\cos\theta).$$

Comparing coefficients of $\mathbf p$ and $\mathbf m$ gives $a-b\cos\theta=P_f+P_m\cos\theta$ and $b-a\cos\theta=-P_m-P_f\cos\theta$. The solution is $a=P_f$, $b=-P_m$. The free layer, of volume $\Omega$, carries angular momentum $M_s\Omega/\gamma$. Dividing by it, and using $\mathbf p-\mathbf m(\mathbf m\cdot\mathbf p)=\mathbf m\times(\mathbf p\times\mathbf m)$,

$$\dot{\mathbf m}\big|_{\text{in-plane}}=\gamma a_SV\,\mathbf m\times(\mathbf p\times\mathbf m),\qquad a_S=\frac{\hbar P_fG_0}{2eM_s\Omega}.$$

"In-plane" means in the plane of $\mathbf m$ and $\mathbf p$. The coefficient $a_S$ is a field per volt.

**Q.** That leaves out the field-like torque.

**A.** The balance cannot supply it. A torque along $\mathbf m\times\mathbf p$ is normal to both moments, and equal and opposite torques of this kind on the two layers cancel in the sum. I therefore write it as a parameter, equivalent to a field $a_FV\mathbf p$:

$$\dot{\mathbf m}=-\gamma\,\mathbf m\times(\mathbf B_{\rm eff}+a_FV\mathbf p)+\gamma a_SV\,\mathbf m\times(\mathbf p\times\mathbf m)+\alpha\,\mathbf m\times\dot{\mathbf m},$$

with $\mathbf B_{\rm eff}=(B+B_km_x,\,0,\,-B_Mm_z)$ and Gilbert damping $\alpha$. I assume for now that the field-like torque has a part linear in $V$.

**Q.** Both torques rock the same moment. Why should they leave different signatures?

**A.** Linearize with $\mathbf m\simeq(1,\varphi,\zeta)$. To first order,

$$\mathbf m\times\mathbf B_{\rm eff}=\big(0,\ (B+B_k+B_M)\zeta,\ -(B+B_k)\varphi\big).$$

Define $B_y=B+B_k$, $B_z=B+B_k+B_M$, $\omega_y=\gamma B_y$ and $\omega_z=\gamma B_z$. The torques are already first order, so they are evaluated at $\mathbf m=\hat{\mathbf x}$. There $\mathbf m\times(\mathbf p\times\mathbf m)=(0,\sin\beta,0)$ and $\mathbf m\times\mathbf p=(0,0,\sin\beta)$. The damping term is $\alpha(0,-\dot\zeta,\dot\varphi)$. Hence

$$\dot\varphi=-\omega_z\zeta-\alpha\dot\zeta+\gamma a_SV\sin\beta,$$
$$\dot\zeta=\omega_y\varphi+\alpha\dot\varphi-\gamma a_FV\sin\beta.$$

One torque pushes the moment within the film plane, the other pushes it out of the plane. To see the consequence, drop $\alpha$, differentiate the first equation and insert the second:

$$\ddot\varphi+\omega_y\omega_z\varphi=\gamma\sin\beta\,(a_S\dot V+\omega_za_FV).$$

The field-like torque acts as a force in phase with $V$, the in-plane torque as a force in phase with $\dot V$, a quarter period ahead. A weakly damped oscillator at resonance lags its force by a quarter period. The in-plane torque therefore gives an angle in phase with the voltage, and the field-like torque gives one a quarter period late.

**Q.** A phase argument at one frequency is not a line shape. Keep the damping and solve it.

**A.** Let $V=V_0\cos\omega t$, and replace each quantity by a complex amplitude times $e^{i\omega t}$:

$$i\omega\varphi+(\omega_z+i\alpha\omega)\zeta=\gamma a_SV_0\sin\beta,$$
$$-(\omega_y+i\alpha\omega)\varphi+i\omega\zeta=-\gamma a_FV_0\sin\beta.$$

Multiply the first by $i\omega$, the second by $\omega_z+i\alpha\omega$, and subtract to remove $\zeta$:

$$D\varphi=\gamma V_0\sin\beta\,[i\omega a_S+(\omega_z+i\alpha\omega)a_F],$$
$$D=(\omega_z+i\alpha\omega)(\omega_y+i\alpha\omega)-\omega^2=\omega_y\omega_z-(1+\alpha^2)\omega^2+i\omega\Lambda,$$

where $\Lambda=\alpha(\omega_y+\omega_z)$. Now define

$$\omega_0^2=\frac{\omega_y\omega_z}{1+\alpha^2},\qquad \Gamma=\frac{\Lambda}{1+\alpha^2},\qquad x=\frac{\omega^2-\omega_0^2}{\omega\Gamma}.$$

Then $\omega_y\omega_z-(1+\alpha^2)\omega^2=-(1+\alpha^2)\omega\Gamma x=-\Lambda\omega x$, so $D=\Lambda\omega(i-x)$. With $1/(i-x)=-(i+x)/(1+x^2)$, the part of the angle in phase with the voltage is

$$\mathrm{Re}\,\varphi=\frac{\gamma V_0\sin\beta}{\Lambda}\;\frac{(a_S+\alpha a_F)-a_F(\omega_z/\omega)\,x}{1+x^2}.$$

**Q.** The meter reads volts, not angles.

**A.** The resistance is $R=1/[G_0(1+P_fP_m\cos\theta)]$, with $\cos\theta=\mathbf m\cdot\mathbf p\simeq\cos\beta+\varphi\sin\beta$. Differentiating,

$$\frac{\delta R}{R_0}=-\kappa\sin\beta\,\varphi,\qquad \kappa=\frac{P_fP_m}{1+P_fP_m\cos\beta},$$

where $R_0$ is the resistance at rest. With $I=I_0\cos\omega t$ and $V_0=I_0R_0$, the average of $I\,\delta R$ keeps half the in-phase amplitude, so $V_{dc}=-\tfrac12V_0\kappa\sin\beta\,\mathrm{Re}\,\varphi$, or

$$V_{dc}=-\frac{V_0^2\,\kappa\,\gamma\sin^2\beta}{2\Lambda}\;\frac{(a_S+\alpha a_F)-a_F(\omega_z/\omega)\,x}{1+x^2}.$$

The minus sign has a direct reading. Positive voltage pulls $\mathbf m$ toward $\mathbf p$, which lowers the resistance just when the current is positive.

**Q.** You dropped second-order terms in the motion, yet the answer is second order in $V_0$. That looks inconsistent.

**A.** Those terms, from squared angles or from drive times angle, vary at frequencies $0$ and $2\omega$. Multiplied by a current at $\omega$ they average to zero. With a dc current they would not, which is why zero bias matters. If the current-voltage characteristic has a part even in the current, as it can in an asymmetric junction, it adds a smooth background, which I leave out.

**Q.** Is the line really symmetric for one torque and antisymmetric for the other? I see $\alpha a_F$ in the symmetric part and a stray $1/\omega$ in the other.

**A.** The claim needs that correction. Replacing $\omega$ by $\omega_0^2/\omega$ turns $x$ into $-x$. Under this reflection the in-plane contribution $1/(1+x^2)$ is exactly even, within linear response. Near resonance $x\simeq2(\omega-\omega_0)/\Gamma$, so it is the usual symmetric Lorentzian.

The field-like contribution is odd only to leading order. To size the remainder, take $x=\pm1$, at frequencies $\omega_\pm$. They solve $\omega^2\mp\Gamma\omega-\omega_0^2=0$, so $\omega_+-\omega_-=\Gamma$ and $\omega_+\omega_-=\omega_0^2$. The first relation also shows that $\Gamma$ is the full width at half maximum. Up to a common factor the voltages are $V_\pm\propto\alpha\mp\omega_z/\omega_\pm$. Therefore

$$V_++V_-\propto2\alpha+\frac{\omega_z\Gamma}{\omega_0^2},\qquad V_--V_+\propto\omega_z\frac{\omega_++\omega_-}{\omega_0^2}\simeq\frac{2\omega_z}{\omega_0}.$$

The even-to-odd ratio is about $\alpha\omega_0/\omega_z+\Gamma/2\omega_0$, small when the damping is weak.

**Q.** Put in numbers for something one could build.

**A.** Take a CoFeB/MgO junction with rough parameters: an ellipse of $150\times70$ nm, 2 nm thick, $M_s=1100$ kA/m, $\alpha=0.01$, $P_f=0.60$, $P_m=0.55$, $\beta=60^\circ$. The fields are $B=70$ mT, $B_k=10$ mT and $B_M=1100$ mT, so $B_y=80$ mT and $B_z=1180$ mT. A resistance-area product of $4\ \Omega\,\mu$m$^2$, taken at perpendicular moments, where the conductance is $G_0$, gives $G_0=2.06$ mS. The layer's moment is $1.81\times10^{-17}$ A m$^2$. With $\hbar/2e=3.29\times10^{-16}$ V s,

$$a_S=\frac{3.29\times10^{-16}\times0.60\times2.06\times10^{-3}}{1.81\times10^{-17}}\ \text{T/V}\simeq22\ \text{mT/V}.$$

At $V_0=10$ mV the in-plane torque field is 0.224 mT. With $\gamma/2\pi=28.0$ GHz/T,

$$f_0\simeq28.0\sqrt{0.080\times1.180}\simeq8.6\ \text{GHz},$$
$$\Gamma/2\pi\simeq28.0\times0.01\times1.26\simeq0.35\ \text{GHz}.$$

At resonance the in-plane torque alone gives

$$\varphi=\frac{0.224\times0.866}{0.01\times1260}\simeq15\ \text{mrad},$$
$$V_{dc}\simeq-\tfrac12(10\ \text{mV})(0.283)(0.866)(0.0154)\simeq-19\ \mu\text{V}.$$

For the field-like torque I assume $a_F=0.2\,a_S$. Alone it gives $-7.4\ \mu$V at $x=-1$ and $+7.1\ \mu$V at $x=+1$. The even-to-odd ratio of these values is $0.336/14.534=0.023$. The estimate above gives $0.01/3.84+0.041/2=0.023$.

**Q.** A torque five times weaker gives a signal more than a third as large. That seems too much.

**A.** The film's stiffness anisotropy magnifies it. The odd term carries $\omega_z/\omega$, which is 3.84 at resonance, and $x/(1+x^2)$ reaches $\tfrac12$. The relative size is $0.2\times3.84/2=0.38$. The force equation shows the cause: the field-like torque tips the moment out of the plane, where the large stiffness $\omega_z$ converts a small tilt into fast in-plane rotation.

With both torques present the line is lopsided and changes sign where $a_S\simeq a_F(\omega_z/\omega)x$, near $x=1/(0.2\times3.84)\simeq1.3$. These voltages compare the formula with a direct integration of the full nonlinear equation, in which the current times the instantaneous resistance is averaged over a period:

| $x$ | $f$ (GHz) | formula ($\mu$V) | integration ($\mu$V) |
|---|---|---|---|
| $-1$ | 8.435 | $-16.89$ | $-16.90$ |
| $0$ | 8.610 | $-18.96$ | $-18.93$ |
| $+1$ | 8.788 | $-2.36$ | $-2.35$ |
| $+2$ | 8.970 | $+1.79$ | $+1.79$ |

Over the nine frequencies in the numerical output, the largest difference is 0.12% of the largest signal.

**Q.** Can I run it backwards and get the torques from a measured line?

**A.** Yes, within this model. To leading order the voltages at $x=\pm1$ give

$$\frac{a_F}{a_S}\simeq\frac{\omega_0}{\omega_z}\,\frac{V_+-V_-}{|V_++V_-|}=\frac{14.55}{3.84\times19.25}\simeq0.197,$$

using the integrated voltages, whose sum is negative because $a_S>0$. Keeping the $\alpha a_F$ term and the separate frequencies $\omega_\pm$ returns 0.200, the value put in. The ratio needs the stiffness fields and the damping. The absolute value of $a_S$ also needs $V_0$, $\kappa$ and $\beta$.

**Q.** In a symmetric junction, reversing the voltage should leave the field-like torque unchanged. Then it has no linear part.

**A.** Then it gives no signal of its own at zero dc bias. A torque field $qV^2$ repeats every half period of the drive. So does the steady motion it causes, and so does the resistance. The current reverses after half a period, so the average of $IR$ vanishes. Integration with $qV_0^2$ set to 0.224 mT, and no other torque, leaves less than $10^{-8}$ of the largest signal in the example.

An antisymmetric line at zero bias therefore requires an asymmetric junction, if it comes from this torque. A dc bias $V_b$ creates a linear part, since $(V_b+V_0\cos\omega t)^2$ contains $2V_bV_0\cos\omega t$. It also brings in the second-order resistance terms that I could discard above, so the formula no longer suffices.

**Q.** "If it comes from this torque." What else could produce an antisymmetric line?

**A.** A fixed moment that tilts out of the plane. Let $\mathbf p=(p_x,p_y,p_z)$ and keep the in-plane torque alone. It now pushes along $(0,p_y,p_z)$, so the right-hand sides of the two amplitude equations become $Fp_y$ and $Fp_z$, with $F=\gamma a_SV_0$. Eliminating each variable in turn,

$$D\varphi=F[i\omega p_y-(\omega_z+i\alpha\omega)p_z],$$
$$D\zeta=F[(\omega_y+i\alpha\omega)p_y+i\omega p_z].$$

The resistance responds to $p_y\varphi+p_z\zeta$. In this sum the $\alpha$ terms cancel:

$$p_y\varphi+p_z\zeta=\frac{F}{D}\,[i\omega(p_y^2+p_z^2)-(\omega_z-\omega_y)p_yp_z].$$

Its real part is

$$\frac{F}{\Lambda}\;\frac{(p_y^2+p_z^2)+(\omega_z-\omega_y)p_yp_z\,x/\omega}{1+x^2}.$$

The second term is antisymmetric to leading order, although no field-like torque is present. It vanishes if $\omega_y=\omega_z$, but a film with a large $B_M$ is far from that. For a tilt of $2^\circ$, integration gives an odd part equal to 14% of the even part at $|x|=1$. A tilt of $1^\circ$ imitates $a_F/a_S=-0.019$ if $p_yp_z>0$ and $+0.019$ if the tilt is the other way, about a tenth of the ratio assumed here.

**Q.** And how close is your rigid moment to a real device?

**A.** The thickness, damping and resistance-area product are in the usual range for such junctions. The polarizations imply a relative resistance change between parallel and antiparallel states of $2P_fP_m/(1-P_fP_m)\simeq1$, also ordinary. The value $B_k=10$ mT is probably low, since the elongated shape alone should contribute a few tens of millitesla. Raising $B_k$ by 20 mT would lift $f_0$ by the factor $\sqrt{100\times1200/(80\times1180)}\simeq1.13$. The value $B_M=1100$ mT assumes a weak perpendicular anisotropy at the MgO interface: about 0.14 mJ/m², given this ellipse's demagnetizing factors of 0.935 along the normal and 0.048 along the short axis. With 1 mJ/m² it would drop to about 320 mT, and the magnification $\omega_z/\omega_0$ from 3.84 to about 2.2, so $B_M$ should be measured for the device in use. The ratio $a_F/a_S=0.2$ is an assumption and depends on the junction's asymmetry.

The assumption most open to doubt is rigidity. Exchange alone, with stiffness 15 pJ/m and a half wave along a strip of the same length, would put the first nonuniform mode 0.67 GHz above $f_0$. That is not a safe separation: dipolar fields soften the ends of the ellipse and can bring this mode within one linewidth of the main one. In an ideal ellipse this mode is odd about the centre, so a uniform torque does not excite it, and its conductance change averages to zero. Edge defects remove that protection, and a second line could then overlap the main one and distort its shape. Even an ideal ellipse does not move rigidly. With dipolar fields and exchange included, and the applied field chosen to keep $B_y=80$ mT, the main mode lies near 8.1 GHz instead of 8.6 GHz and carries about 85% of the response to a uniform in-plane torque. The rest goes to an even mode about 2 GHz higher, so an absolute $a_S$ read from the rigid formula is uncertain at roughly that level. The current's own magnetic field, about 0.09 mT at the edge, is odd about the centre and can drive such a mode.

**Q.** At room temperature the moment must be jittering anyway.

**A.** It is. The energy of an in-plane deflection is $M_s\Omega B_y\varphi^2/2$, and setting its mean equal to $k_BT/2$ gives $\langle\varphi^2\rangle=k_BT/(M_s\Omega B_y)$. At 300 K the rms angle is 53 mrad, larger than the driven 15 mrad. In linear response the jitter has no fixed phase relative to the current, so it averages out of $V_{dc}$. For this rigid moment its nonlinear effect on the frequency stays below $f_0\langle\varphi^2\rangle\simeq25$ MHz, about 7% of the linewidth. Even so small a shift shows where the line is steep. At the frequencies of the table, integration with thermal noise at 300 K gives about $-18.1$ instead of $-18.9\ \mu$V at $x=0$, and $-1.9$ instead of $-2.35\ \mu$V at $x=+1$. Nearly all of this comes from a slightly lower resonance frequency, so $f_0$ should be taken from the measured line before the torques are extracted.

## Table of computed values

```
ellipse 150 x 70 nm, thickness 2.0 nm, Ms 1100 kA/m
B 70 mT, B_k 10 mT, B_M 1100 mT, alpha 0.01
Pf 0.6, Pm 0.55, RA 4.0 ohm um^2, beta 60 deg
stiffness fields: By 80 mT, Bz 1180 mT
area 0.00825 um^2, moment 1.814e-17 A m^2
G0 2.062 mS, R0 416.3 ohm, kappa 0.2833
drive V0 10.0 mV, I0 24.02 uA
aS 22.44 mT/V, assumed aF/aS 0.2, aF 4.49 mT/V
torque fields at V0: in-plane 0.2244 mT, field-like 0.0449 mT
resonance f0 8.610 GHz, width Gam/2pi 0.353 GHz, Gam/w0 0.0410
magnification wz/w0 3.841
peak in-plane angle from in-plane torque 15.42 mrad
Vdc at x=0, in-plane torque only -18.917 uV
Vdc at x=-1, field-like torque only -7.435 uV
Vdc at x=+1, field-like torque only +7.099 uV
both torques:  x, f (GHz), Vdc formula (uV), Vdc simulated (uV)
  -4.0  7.933  -4.826  -4.826
  -2.0  8.264  -9.847  -9.849
  -1.0  8.435  -16.894  -16.902
  -0.5  8.522  -21.036  -21.042
  +0.0  8.610  -18.955  -18.929
  +0.5  8.699  -9.411  -9.386
  +1.0  8.788  -2.359  -2.352
  +2.0  8.970  +1.788  +1.788
  +4.0  9.345  +2.035  +2.035
recovered from x=-1,+1: aS 22.44 mT/V, aF/aS 0.2002
weak test drive 0.5 mV; worst error / largest signal:
  in-plane 1.2e-05, field-like 1.1e-04, tilted p 1.3e-05
same measure at full drive, both torques 1.2e-03
odd part of simulated in-plane line / peak 1.1e-05
even/odd part of simulated field-like line at |x|=1: 0.0231
quadratic field-like torque alone: signal / main 6.9e-09
p tilted 2 deg: odd/even part at |x|=1 0.1446
false aF/aS from 1 deg tilt -0.0188
thermal rms in-plane angle at 300 K 53.4 mrad
thermal frequency-shift scale f0<phi^2> 24.6 MHz
exchange stiffness 15 pJ/m: first nonuniform mode field 12.0 mT, 0.668 GHz above f0
Oersted field at edge of equal-area circle 0.0938 mT
barrier 1.0 nm, eps_r 10: w0 R0 C 0.0164, field 0.10 MV/cm
```
